# Image energy of a charge shared by two sites, cubic cell: verification in Python

```python
"""
Result under test: a charge q split equally between two sites a distance d
apart in a simple cubic cell (side L, volume V = L^3, uniform neutralizing
background, permittivity eps0*epsr) has an image energy that exceeds the
single-site value by q^2 d^2 / (24 eps0 epsr V) at leading order in d/L.
Image energy = periodic energy per cell minus isolated energy.
Reduced units: lengths in L, potentials per unit charge in 1/(4 pi eps L),
energies in q^2/(4 pi eps L), where eps = eps0*epsr.
"""
import numpy as np
from scipy.special import erf, erfc
from scipy.constants import e, epsilon_0, pi


def integer_vectors(n):
    """All nonzero integer vectors with components from -n to n."""
    a = np.arange(-n, n + 1)
    m = np.array(np.meshgrid(a, a, a, indexing="ij")).reshape(3, -1).T
    return m[np.any(m != 0, axis=1)].astype(float)


LATTICE = integer_vectors(5)


def image_potential(r, eta=2.0):
    """Ewald potential of the lattice and background without the home charge."""
    r = np.asarray(r, float)
    dist = np.linalg.norm(r - LATTICE, axis=1)
    G = 2 * pi * LATTICE
    G2 = np.sum(G**2, axis=1)
    real = np.sum(erfc(eta * dist) / dist)
    recip = np.sum(4 * pi / G2 * np.exp(-G2 / (4 * eta**2)) * np.cos(G @ r))
    s = np.linalg.norm(r)
    home = erf(eta * s) / s if s > 0 else 2 * eta / np.sqrt(pi)
    return real + recip - pi / eta**2 - home


def cube_potential(side, r):
    """Potential of a unit-density cube at an inner point, from face integrals."""
    x, w = np.polynomial.legendre.leggauss(48)
    x, w = x * side / 2, w * side / 2
    X, Y = np.meshgrid(x, x, indexing="ij")
    W = np.outer(w, w)
    total = 0.0
    for axis in range(3):
        b, c = [k for k in range(3) if k != axis]
        for sign in (1, -1):
            h = side / 2 - sign * r[axis]
            dist = np.sqrt(h**2 + (X - r[b])**2 + (Y - r[c])**2)
            total += 0.5 * h * np.sum(W / dist)
    return total


def direct_parts(r, n=10):
    """Change of potential from origin to r: point images, background."""
    m = integer_vectors(n)
    points = np.sum(1 / np.linalg.norm(r - m, axis=1)
                    - 1 / np.linalg.norm(m, axis=1))
    side = 2 * n + 1
    background = -(cube_potential(side, r) - cube_potential(side, np.zeros(3)))
    return points, background


def gaussian_image_energy(dvec, sigma=0.06):
    """Periodic minus isolated energy of two half charges of Gaussian shape."""
    G = 2 * pi * integer_vectors(17)
    G2 = np.sum(G**2, axis=1)
    rho2 = np.exp(-G2 * sigma**2) * np.cos(G @ dvec / 2)**2
    periodic = 2 * pi * np.sum(rho2 / G2)
    d = np.linalg.norm(dvec)
    self_unit = 1 / (2 * np.sqrt(pi) * sigma)
    if d == 0:
        return periodic - self_unit
    return periodic - 2 * 0.25 * self_unit - 0.25 * erf(d / (2 * sigma)) / d


def quartic_sum(n):
    m = integer_vectors(n)
    R = np.linalg.norm(m, axis=1)
    c = m[:, 0] / R
    return np.sum((35 * c**4 - 30 * c**2 + 3) / 8 / R**5)


def angular_factor(n):
    return 2.5 * (np.sum(n**4) - 0.6)


directions = {"[100]": np.array([1.0, 0, 0]),
              "[110]": np.array([1.0, 1, 0]) / np.sqrt(2),
              "[111]": np.array([1.0, 1, 1]) / np.sqrt(3)}
v0 = image_potential(np.zeros(3))
alpha = -v0

# The Ewald potential must not depend on its splitting parameter.
probe = np.array([0.13, 0.07, -0.11])
for eta in (1.6, 2.5):
    assert abs(image_potential(probe, eta) - image_potential(probe)) < 1e-11
    assert abs(image_potential(np.zeros(3), eta) - v0) < 1e-11

# Direct sum of point images and background against Ewald.
for n in directions.values():
    pts, bg = direct_parts(0.2 * n)
    assert abs(pts + bg - (image_potential(0.2 * n) - v0)) < 1e-7

# Summed over a cube, as here, the point images give no quadratic term and the
# background gives all of it. Other summation shapes can split it differently.
small = 0.01
for n in directions.values():
    pts, bg = direct_parts(small * n)
    assert abs(pts / small**2) < 1e-3
    assert abs(bg / small**2 - 2 * pi / 3) < 1e-3

# Energy bookkeeping: Gaussian charge energies against the point-charge pair sum.
gauss_single = gaussian_image_energy(np.zeros(3))
gauss_delta = {}
for name, n in directions.items():
    gauss_delta[name] = gaussian_image_energy(0.2 * n) - gauss_single
    pair_sum = 0.25 * (image_potential(0.2 * n) - v0)
    assert abs(gauss_delta[name] - pair_sum) < 1e-9

# Quartic coefficient: lattice sum, cube tail removed by extrapolation.
na, nb = 12, 24
wa, wb = (na + 0.5)**2, (nb + 0.5)**2
S4 = (wb * quartic_sum(nb) - wa * quartic_sum(na)) / (wb - wa)
t = 0.03
for n in directions.values():
    rest = (image_potential(t * n) - v0 - 2 * pi / 3 * t**2) / t**4
    # the next power of t contributes at most about one part in a thousand here
    assert abs(rest / (S4 * angular_factor(n)) - 1) < 5e-3

# Worked example in SI units.
q, epsr, L, d = e, 10.0, 1.0e-9, 0.2e-9
meV = 1e-3 * e


def energy_unit(side):
    return q**2 / (4 * pi * epsilon_0 * epsr * side)


def leading_difference(side):
    return q**2 * d**2 / (24 * epsilon_0 * epsr * side**3)


def full_difference(side, n):
    return energy_unit(side) * 0.25 * (image_potential(d / side * n) - v0)


single = energy_unit(L) * v0 / 2
lead = leading_difference(L)
print(f"charge q = {q / e:.0f} e, relative permittivity = {epsr:.0f}")
print(f"cell side L = {L * 1e9:.1f} nm, site distance d = {d * 1e9:.1f} nm")
print(f"cell volume V = {L**3 * 1e27:.1f} nm^3, d/L = {d / L:.2f}")
print(f"cubic Madelung constant alpha = {alpha:.6f} (no unit)")
print(f"energy unit q^2/(4 pi eps L) = {energy_unit(L) / meV:.3f} meV")
print(f"single-site image energy = {single / meV:.3f} meV")
print(f"leading difference = {lead / meV:.4f} meV")
print(f"leading difference = {lead:.4e} J")
print(f"split-charge image energy, leading = {(single + lead) / meV:.3f} meV")
print(f"leading difference / |single-site| = {100 * lead / abs(single):.2f} %")
print(f"quartic lattice sum S4 = {S4:.4f} (no unit)")

pts, bg = direct_parts(0.2 * directions["[100]"])
print("potential change 0 to d along [100], unit 1/(4 pi eps L):")
print(f"  point images {pts:.5f}, background {bg:.5f}, sum {pts + bg:.5f}")
print(f"  quadratic formula 2 pi d^2/(3 L^2) = {2 * pi / 3 * (d / L)**2:.5f}")

print("difference split minus single at L = 1 nm, in meV:")
for name, n in directions.items():
    full = full_difference(L, n)
    quartic = energy_unit(L) * 0.25 * S4 * (d / L)**4 * angular_factor(n)
    assert abs((lead + quartic) / full - 1) < 0.01
    assert abs(gauss_delta[name] * energy_unit(L) / full - 1) < 1e-6
    print(f"  {name}: K = {angular_factor(n):.4f}, full {full / meV:.4f}, "
          f"quartic term {quartic / meV:.4f}, "
          f"leading+quartic {(lead + quartic) / meV:.4f}")
    print(f"    Gaussian-charge check {gauss_delta[name] * energy_unit(L) / meV:.4f}"
          f" meV, full/leading - 1 = {100 * (full / lead - 1):.2f} %")

print("larger cells, d = 0.2 nm along [100]:")
deviation = {}
for side_nm in (1.0, 1.5, 2.0, 3.0):
    side = side_nm * 1e-9
    full = full_difference(side, directions["[100]"])
    approx = leading_difference(side)
    deviation[side_nm] = full / approx - 1
    print(f"  L = {side_nm:.1f} nm: leading {approx / meV:.4f} meV, "
          f"full {full / meV:.4f} meV, "
          f"full/leading - 1 = {100 * deviation[side_nm]:.2f} %")

# The relative deviation must fall as the inverse square of the cell side.
ratio = deviation[1.0] / deviation[2.0]
assert abs(ratio - 4) < 0.2
print(f"deviation at 1 nm / deviation at 2 nm = {ratio:.3f} (no unit)")
print("checks complete")
```

Printed output:

```
charge q = 1 e, relative permittivity = 10
cell side L = 1.0 nm, site distance d = 0.2 nm
cell volume V = 1.0 nm^3, d/L = 0.20
cubic Madelung constant alpha = 2.837297 (no unit)
energy unit q^2/(4 pi eps L) = 143.996 meV
single-site image energy = -204.280 meV
leading difference = 3.0159 meV
leading difference = 4.8319e-22 J
split-charge image energy, leading = -201.265 meV
leading difference / |single-site| = 1.48 %
quartic lattice sum S4 = 3.1082 (no unit)
potential change 0 to d along [100], unit 1/(4 pi eps L):
  point images 0.00501, background 0.08378, sum 0.08879
  quadratic formula 2 pi d^2/(3 L^2) = 0.08378
difference split minus single at L = 1 nm, in meV:
  [100]: K = 1.0000, full 3.1965, quartic term 0.1790, leading+quartic 3.1949
    Gaussian-charge check 3.1965 meV, full/leading - 1 = 5.99 %
  [110]: K = -0.2500, full 2.9691, quartic term -0.0448, leading+quartic 2.9711
    Gaussian-charge check 2.9691 meV, full/leading - 1 = -1.55 %
  [111]: K = -0.6667, full 2.8989, quartic term -0.1194, leading+quartic 2.8965
    Gaussian-charge check 2.8989 meV, full/leading - 1 = -3.88 %
larger cells, d = 0.2 nm along [100]:
  L = 1.0 nm: leading 3.0159 meV, full 3.1965 meV, full/leading - 1 = 5.99 %
  L = 1.5 nm: leading 0.8936 meV, full 0.9172 meV, full/leading - 1 = 2.65 %
  L = 2.0 nm: leading 0.3770 meV, full 0.3826 meV, full/leading - 1 = 1.49 %
  L = 3.0 nm: leading 0.1117 meV, full 0.1124 meV, full/leading - 1 = 0.66 %
deviation at 1 nm / deviation at 2 nm = 4.028 (no unit)
checks complete
```
